# QCISD for H₂ in 6-31G: predicting the response to a change

Quadratic configuration interaction with singles and doubles (QCISD) adds one product of excitation operators to each amplitude equation of configuration interaction with singles and doubles (CISD). The resulting energy is size extensive, equals that of full configuration interaction (full CI) for two electrons, and agrees with that of coupled cluster with singles and doubles (CCSD) through fourth order.

We derive these properties and use them to predict how the correlation energy of H₂ responds when molecules are added, one product is removed, the bond is stretched or the interaction is weakened. Answer each **Predict** before reading on.

## 1. Premises and notation

We use atomic units (hartree $E_h$, bohr $a_0$), fixed nuclei, the nonrelativistic Hamiltonian and a finite basis of real orbitals. The reference $|0\rangle$ is a closed-shell Hartree–Fock determinant with canonical orbitals, and every virtual orbital energy lies above every occupied one. The Hamiltonian minus the Hartree–Fock energy is

$$H=F+W.$$

The normal-ordered Fock operator $F$ annihilates $|0\rangle$ and multiplies an excited determinant by its orbital energy difference. The normal-ordered two-electron operator $W$ changes the excitation level by at most two, and $\langle0|W|0\rangle=0$.

With occupied spin orbitals $i,j$ and virtual spin orbitals $a,b$, the excitation operators are

$$T_1=\sum_{ia}t_i^a\,c_a^\dagger c_i,\qquad T_2=\tfrac14\sum_{ijab}t_{ij}^{ab}\,c_a^\dagger c_b^\dagger c_jc_i .$$

The labels $S$ and $D$ run over orthonormal singly and doubly excited states, with amplitudes $t_S=\langle S|T_1|0\rangle$ and $t_D=\langle D|T_2|0\rangle$. Brillouin's theorem gives $\langle S|H|0\rangle=0$. The excitation operators commute and raise the excitation level, so

$$\langle0|T_n=0,\quad \langle S|T_1=t_S\langle0|,\quad \langle S|T_2=0,\quad \langle D|T_2=t_D\langle0|. \tag{1}$$

We follow the ground-state solution, whose amplitudes vanish as $W$ is switched off, and take its overlap with $|0\rangle$ to be nonzero.

## 2. The two added products

CISD writes the state as $(1+T_1+T_2)|0\rangle$. Projecting the Schrödinger equation gives the correlation energy

$$E=\langle0|WT_2|0\rangle \tag{2}$$

and the amplitude equations

$$\langle S|H(T_1+T_2)|0\rangle=Et_S,\qquad \langle D|H(1+T_1+T_2)|0\rangle=Et_D. \tag{3}$$

**Predict.** Two molecules X and Y do not interact. Which term of (3) lets Y enter the equation for an amplitude of X?

The right-hand side does, because $E$ contains the correlation energy of both molecules. A product such as $Et_D$, in which a closed energy factor multiplies an amplitude, is called unlinked. To cancel it, the left-hand side needs a state in which the excitation of X is accompanied by a double excitation that $W$ can remove.

For the singles that state is $T_1T_2|0\rangle$. For the doubles it is $\tfrac12T_2^2|0\rangle$, since the square contains each product of an X double and a Y double twice. QCISD keeps (2) and replaces (3) by

$$\begin{aligned}\langle S|H(T_1+T_2+T_1T_2)|0\rangle&=Et_S,\\ \langle D|H(1+T_1+T_2+\tfrac12T_2^2)|0\rangle&=Et_D.\end{aligned} \tag{4}$$

The new states are triply and quadruply excited, so $F$ does not couple them to $S$ or $D$.

**Predict.** Does the cancellation require separated molecules?

It does not. Define the connected part of a product as the nested commutator, $(WT_mT_n)_c=[[W,T_m],T_n]$, and expand:

$$(WT_1T_2)_c=WT_1T_2-T_1WT_2-T_2WT_1+T_1T_2W,$$

$$\tfrac12(WT_2^2)_c=\tfrac12WT_2^2-T_2WT_2+\tfrac12T_2^2W.$$

Place the first line between $\langle S|$ and $|0\rangle$, and the second between $\langle D|$ and $|0\rangle$. By (1) and (2), the second term of each line gives an amplitude times $-E$, and the later terms vanish. For arbitrary amplitudes, therefore,

$$\begin{aligned}\langle S|WT_1T_2|0\rangle&=\langle S|(WT_1T_2)_c|0\rangle+Et_S,\\ \langle D|\tfrac12WT_2^2|0\rangle&=\langle D|\tfrac12(WT_2^2)_c|0\rangle+Et_D.\end{aligned} \tag{5}$$

The unlinked terms cancel from (4).

**Predict.** The linear terms contain $HT_n$ and not yet $[H,T_n]$. Which premise allows the replacement?

The difference is a matrix element of $T_nH$. By (1) and $\langle0|H|0\rangle=0$, all such elements vanish at once except

$$\langle D|T_1H|0\rangle=\sum_S\langle D|T_1|S\rangle\langle S|H|0\rangle,$$

which vanishes by Brillouin's theorem. With a Hartree–Fock reference the QCISD equations thus take the connected form

$$\begin{aligned}\langle S|[H,T_1+T_2]+(WT_1T_2)_c|0\rangle&=0,\\ \langle D|W+[H,T_1+T_2]+\tfrac12(WT_2^2)_c|0\rangle&=0.\end{aligned} \tag{6}$$

## 3. Three consequences

### Size extensivity

Let $H=H_X+H_Y$, with orbitals localized on the fragments and a reference that is the product of their closed-shell Hartree–Fock determinants. Operators of different fragments commute, because each contains an even number of fermion operators. With $T_n=T_n^X+T_n^Y$, every commutator in (6) splits into an X part and a Y part.

Projection on an excitation of one fragment returns that fragment's equation. Projection on an excitation that involves both gives zero, since neither part changes both fragments. The fragment amplitudes therefore solve the combined equations, and (2) gives $E=E_X+E_Y$. By Wick's theorem the commutators retain the terms in which each $T_n$ is contracted with the Hamiltonian, so iterating (6) builds the energy from connected terms. QCISD is size extensive.

### Two electrons

**Predict.** For two electrons, do the connected quadratic terms in (6) vanish?

They do not. Two electrons cannot be triply or quadruply excited, so $T_1T_2|0\rangle=T_2^2|0\rangle=0$. The left-hand sides of (5) vanish, and the connected terms equal $-Et_S$ and $-Et_D$. Equations (4) reduce to (3), and singles and doubles exhaust the excited states. QCISD then equals full CI in the same basis, and its amplitudes are the CI coefficients in intermediate normalization.

### Comparison with CCSD

Replace $W$ by $\lambda W$ and count powers of $\lambda$. In (6) the commutator with $F$ multiplies each amplitude by a nonzero orbital energy difference, so each order follows from lower ones. The doubles are driven by $W$ and start at first order. The singles are driven by $WT_2$ and start at second order.

**Predict.** CCSD projects $e^{-T}He^T|0\rangle$, with $T=T_1+T_2$, on the reference, the singles and the doubles. At which order can its energy first differ from that of QCISD?

Since $[F,T]$ is an excitation operator, it commutes with $T$, and all additional terms contain $W$. Count one for $W$, one for each $T_2$ and two for each $T_1$:

| Equation | Connected CCSD terms absent from QCISD | Leading orders |
|---|---|---|
| energy | $\tfrac12WT_1^2$ | 5 |
| singles | $\tfrac12WT_1^2$, $\tfrac16WT_1^3$ | 5, 7 |
| doubles | $WT_1T_2$, $\tfrac12WT_1^2$, $\tfrac12WT_1^2T_2$, $\tfrac16WT_1^3$, $\tfrac1{24}WT_1^4$ | 4, 5, 6, 7, 9 |

The doubles amplitudes agree through third order. The energy multiplies them by one more $W$, and its own additional term is of fifth order. The two energies agree through fourth order and can first differ at fifth.

## 4. The starting point: one molecule

Our model is H₂ in the 6-31G basis, whose parameters are given inputs. Each atom carries two s functions. The inner one combines normalized Gaussians of exponents 18.731137, 2.8253937 and 0.6401217 $a_0^{-2}$ with coefficients 0.0334946, 0.23472695 and 0.81375733. The outer one is a single Gaussian of exponent 0.1612778 $a_0^{-2}$. All numbers below belong to this model.

The basis gives the occupied orbital $1\sigma_g$ and the virtual orbitals $1\sigma_u$, $2\sigma_g$ and $2\sigma_u$. Minimizing the determinant's energy over the ratio of outer to inner coefficient fixes $1\sigma_g$. At a bond length $R$ of 1.4 $a_0$ the Hartree–Fock energy, with nuclear repulsion, is -1.12674 $E_h$.

Six singlet configurations have the symmetry of the ground state: the reference, one single and four doubles. The Slater–Condon rules give the matrix of $H$, and (2) and (4) become

$$\mathbf H=\begin{pmatrix}0&\mathbf b^{\mathsf T}\\ \mathbf b&\mathbf A\end{pmatrix},\qquad \varepsilon_0=\mathbf b^{\mathsf T}\mathbf t,\qquad \mathbf b+\mathbf A\mathbf t=\varepsilon_0\mathbf t. \tag{7}$$

Here $\mathbf t$ collects the five amplitudes, and $\varepsilon_0$ is the lowest eigenvalue of $\mathbf H$.

| Configuration | Diagonal element of $\mathbf A$ ($E_h$) | $\lvert b\rvert$ ($E_h$) | $t^2$ |
|---|---|---|---|
| $1\sigma_g2\sigma_g$ (single) | 1.06 | 0 | 6.59 × 10⁻⁵ |
| $2\sigma_g^2$ | 1.95 | 0.109 | 0.00259 |
| $1\sigma_u^2$ | 1.13 | 0.0801 | 0.00596 |
| $1\sigma_u2\sigma_u$ | 2.02 | 0.112 | 0.00418 |
| $2\sigma_u^2$ | 3.01 | 0.138 | 0.00186 |

The correlation energy $\varepsilon_0$, common to QCISD, CISD and full CI, is −0.02494 $E_h$. Define the weights $w_S=t_S^2$, $w_D=\sum_Dt_D^2$ and $w=w_S+w_D$. The singles weight is 6.59 × 10⁻⁵, the doubles weight is 0.0146, and their sum is 0.0147.

## 5. A rule for sign and size

Take $N$ identical molecules that do not interact, each with amplitudes $\mathbf t$ and correlation energy $\varepsilon=\mathbf b^{\mathsf T}\mathbf t$, so that $E=N\varepsilon$. Amplitudes that involve two molecules can be set to zero. Indeed, $H$ changes one molecule at a time and conserves its electron number and spin, so the source term for a pair of singles on two molecules contains $\langle S|H|0\rangle=0$.

**Predict.** What does each product in (4) contribute to the equation for one molecule?

Each of the other $N-1$ molecules can carry the additional double excitation, and removing it gives a factor $\varepsilon$. The product contributes $(N-1)\varepsilon$ times the amplitude, against $N\varepsilon$ times the amplitude on the right. Hence

$$\mathbf b+\mathbf A\mathbf t=\varepsilon\,\mathbf M\mathbf t,\qquad \mathbf M=\operatorname{diag}(m_S,m_D,m_D,m_D,m_D), \tag{8}$$

where each $m$ is 1 if the corresponding product is kept in (4), and $N$ if it is removed. QCISD has $m_S=m_D=1$, and CISD has $m_S=m_D=N$.

Together with $\varepsilon=\mathbf b^{\mathsf T}\mathbf t$, equation (8) is a symmetric generalized eigenvalue problem. By the Rayleigh–Ritz principle its lowest root is

$$\varepsilon=\min_{\mathbf x}\frac{\mathbf x^{\mathsf T}\mathbf H\mathbf x}{x_0^2+m_Sx_S^2+m_D\sum_Dx_D^2}. \tag{9}$$

**Predict.** Which way does $\varepsilon$ move when an $m$ grows?

The numerator is negative at the minimum, so a larger denominator moves $\varepsilon$ up toward zero. Define the lost fraction of the correlation energy as $L=1-\varepsilon/\varepsilon_0$. For its size, insert the one-molecule solution $\mathbf x=(1,\mathbf t)$ as a trial vector. The numerator becomes $\varepsilon_0(1+w)$, and

$$0\le L\le L^*=\frac{(m_S-1)w_S+(m_D-1)w_D}{1+m_Sw_S+m_Dw_D}. \tag{10}$$

The quotient (9) is stationary at its minimum, so $L^*$ equals $L$ to first order in $m_S-1$ and $m_D-1$. The weights of one molecule thus predict the response.

## 6. First change: add molecules

**Predict.** Go from one molecule to $N$. How does the correlation energy per molecule change in QCISD and in CISD? Estimate the CISD loss for $N=2$ from $w$.

**Reasoning.** In QCISD, $N$ has dropped out of (8), so the change is zero. In CISD, (10) predicts a loss with $L^*=(N-1)w/(1+Nw)$. For two molecules this is 1.42 percent.

**Calculation.** In the 36 product states of two molecules, the one-molecule amplitudes satisfy (4) and give a correlation energy of −0.04987 $E_h$, which is $2\varepsilon_0$. CISD gives −0.04917 $E_h$. Solving (8) for several $N$ gives:

| $N$ | QCISD $\varepsilon$ ($E_h$) | CISD $\varepsilon$ ($E_h$) | Predicted $L^*$ (percent) | Calculated $L$ (percent) |
|---|---|---|---|---|
| 2 | −0.02494 | −0.02459 | 1.42 | 1.40 |
| 10 | −0.02494 | −0.02237 | 11.5 | 10.3 |
| 100 | −0.02494 | −0.01416 | 58.8 | 43.2 |

The sign and the bound hold in each row. For $N=2$ the prediction is within five percent of the calculated loss.

**Predict.** What remains of the CISD correlation energy per molecule as $N\to\infty$?

Rescaling the amplitudes by $\sqrt N$ turns (8) into an ordinary eigenvalue problem for $E$, with $\mathbf b$ in (7) replaced by $\sqrt N\,\mathbf b$. Since $\mathbf A$ stays fixed, $E/\sqrt N$ tends to $-\lVert\mathbf b\rVert$, where the norm is 0.223 $E_h$. The CISD energy per molecule goes to zero as $N^{-1/2}$, while the QCISD value stays at $\varepsilon_0$.

## 7. Second change: remove one product

**Predict.** Keep 10 molecules, and delete either $T_1T_2$ or $\tfrac12T_2^2$ from (4). Does either deletion preserve extensivity? Which costs more?

**Reasoning.** Each deletion sets one $m$ equal to $N$. Both weights are nonzero, so either deletion raises the energy per molecule and makes it depend on $N$. The numerators of (10) are $(N-1)w_S$ and $(N-1)w_D$. Their ratio $w_S/w_D$ is 0.00452, so the doubles product should account for most of the effect. For one molecule neither deletion changes anything, because both products annihilate its reference.

**Calculation.**

| Removed from (4) | $m_S$ | $m_D$ | Predicted $L^*$ (percent) | Calculated $L$ (percent) |
|---|---|---|---|---|
| nothing | 1 | 1 | 0 | 0 |
| $T_1T_2$ | $N$ | 1 | 0.0584 | 0.0482 |
| $\tfrac12T_2^2$ | 1 | $N$ | 11.5 | 10.3 |
| both | $N$ | $N$ | 11.5 | 10.3 |

Removing the doubles product causes more than nine tenths of the CISD loss. Removing the singles product causes a smaller but nonzero loss, so extensivity requires both.

## 8. Third change: stretch the bond

**Predict.** Increase $R$ from 1.4 to 2.8 $a_0$ in each of two noninteracting molecules. Does QCISD depart from full CI? Does the CISD error grow or shrink?

**Reasoning.** The two-electron argument placed no condition on the bond length. The extensivity argument still applies, since each whole molecule keeps a closed-shell Hartree–Fock reference. The QCISD error remains zero.

For CISD we need the response of $w$. As the atoms separate, $1\sigma_g$ and $1\sigma_u$ tend to the sum and difference of the same two atomic functions. The diagonal element $A_{DD}$ of $1\sigma_u^2$ therefore falls. Its coupling $b_D$, the exchange integral of the two orbitals, stays finite. Keeping this double alone in (7) gives

$$t_D=-\frac{b_D}{A_{DD}-\varepsilon_0},$$

so we expect a larger weight and, by (10), a larger loss. The CISD error of the pair is $2\lvert\varepsilon_0\rvert L$, with the predicted size $2\lvert\varepsilon_0\rvert w/(1+2w)$.

**Calculation.** The first four rows come from one molecule, with its Hartree–Fock orbitals determined at each bond length.

| Quantity | $R$ = 1.4 $a_0$ | $R$ = 2.8 $a_0$ |
|---|---|---|
| $A_{DD}$ of $1\sigma_u^2$ ($E_h$) | 1.13 | 0.439 |
| $b_D$ of $1\sigma_u^2$ ($E_h$) | 0.0801 | 0.140 |
| $\varepsilon_0$ ($E_h$) | −0.02494 | −0.05562 |
| $w$ | 0.0147 | 0.104 |
| Predicted CISD error of the pair ($E_h$) | 7.10 × 10⁻⁴ | 0.00954 |
| Calculated CISD error of the pair ($E_h$) | 6.99 × 10⁻⁴ | 0.00884 |

The error grows by a factor of 12.6, against a predicted factor of 13.4. Both $\lvert\varepsilon_0\rvert$ and $w$ increase.

If one molecule is stretched and the other is not, their separate amplitudes still satisfy (4) in the product space. The QCISD correlation energy is then −0.08056 $E_h$, the sum of the two values of $\varepsilon_0$.

## 9. Fourth change: weaken the interaction

Return to 1.4 $a_0$ and use $H=F+\lambda W$. The reference and Brillouin's theorem are unchanged, so the results above hold at each $\lambda$.

**Predict.** QCISD and CCSD have different equations. For H₂, do they differ in energy, in amplitudes, or in both?

For two electrons the CCSD state is $(1+T_1+T_2+\tfrac12T_1^2)|0\rangle$. It can represent the full CI state, which then solves the CCSD equations, so the two energies are equal. The singles amplitudes are equal too.

The operator $T_1$ moves each electron from $1\sigma_g$ to $2\sigma_g$ with amplitude $t_S/\sqrt2$, which gives $\tfrac12T_1^2|0\rangle=\tfrac12t_S^2|2\sigma_g^2\rangle$. The doubles amplitude of this configuration must therefore differ:

$$t_D^{\mathrm{QCISD}}-t_D^{\mathrm{CCSD}}=\tfrac12t_S^2 .$$

The additional CCSD energy term is $\tfrac12\lambda Kt_S^2$, where $K$ is the exchange integral of $1\sigma_g$ and $2\sigma_g$. It is positive, because $K$ is the Coulomb self-energy of a real density. The lower CCSD doubles amplitude cancels it.

At $\lambda=1$ the amplitude difference is 3.29 × 10⁻⁵, and the additional energy term is 3.60 × 10⁻⁶ $E_h$. The CCSD correlation energy is −0.02494 $E_h$, equal to $\varepsilon_0$.

**Predict.** Halve $\lambda$. By what factors do the correlation energy, the CISD error of a pair, the amplitude difference and the additional energy term shrink?

**Reasoning.** The doubles start at first order, so $\varepsilon_0$ and $w$ start at $\lambda^2$. The CISD error of a pair starts as $2\lvert\varepsilon_0\rvert w$, at $\lambda^4$. The singles start at second order, so the amplitude difference starts at $\lambda^4$ and the additional energy term at $\lambda^5$. As $\lambda\to0$, halving it divides the four quantities by 4, 16, 16 and 32.

**Calculation.** Solving (7) and (8) at each $\lambda$ gives these reduction factors:

| Quantity | Predicted for $\lambda\to0$ | $\lambda$ from 1 to 1/2 | $\lambda$ from 1/16 to 1/32 |
|---|---|---|---|
| $\lvert\varepsilon_0\rvert$ | 4 | 4.87 | 4.04 |
| CISD error of a pair | 16 | 29.1 | 16.5 |
| Amplitude difference $\tfrac12t_S^2$ | 16 | 30.1 | 16.5 |
| Energy term $\tfrac12\lambda Kt_S^2$ | 32 | 60.2 | 33.0 |

The last column lies within ten percent of the predicted factors. For the pair of molecules, CISD departs from full CI at fourth order in the energy. QCISD and CCSD differ at fourth order in the doubles amplitudes, but the two resulting energy contributions, each starting at fifth order, cancel for H₂ at every $\lambda$.